# Grote-Hynes transmission factor for a polar coordinate with exponential memory friction: test program

```python
# RESULT UNDER TEST
# A coordinate q crossing a parabolic barrier with memory friction
#   q'' = wb^2 q - integral gamma(t-s) q'(s) ds + noise,
#   gamma(t) = (g0/tau) exp(-t/tau),
# has transmission factor kappa = lam/wb, where lam > 0 solves
#   lam^2 + g0 lam/(1 + lam tau) = wb^2   (Grote-Hynes).
# For lam*tau -> 0 this becomes the Kramers factor.
# wb: barrier frequency (rad/ps); g0: integrated friction (1/ps);
# tau: memory time (ps); G, chi: responses of q to initial velocity
# and initial displacement. Lengths are in nm, energies in eV.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import ndtr


def grote_hynes(wb, g0, tau):
    return brentq(lambda z: z*z + g0*z/(1 + z*tau) - wb*wb,
                  0.0, wb*(1 + 1e-9), xtol=1e-13, rtol=1e-13)


def kramers(wb, g0):
    return np.sqrt(1 + (g0/(2*wb))**2) - g0/(2*wb)


def extended_matrix(wb, g0, tau):
    # variables: displacement, velocity, friction acceleration
    return np.array([[0, 1, 0], [wb**2, 0, 1], [0, -g0/tau, -1/tau]])


def bath_unstable_rate(wb, g0, tau, n=400):
    # explicit harmonic bath at the saddle, equal kernel weights
    theta = (np.arange(n) + 0.5)*np.pi/(2*n)
    freq = np.tan(theta)/tau
    weight = g0/(tau*n)
    hess = np.diag(np.concatenate(([-wb**2 + n*weight], freq**2)))
    hess[0, 1:] = hess[1:, 0] = -freq*np.sqrt(weight)
    eig = np.linalg.eigvalsh(hess)
    assert np.sum(eig < 0) == 1
    return np.sqrt(-eig[0])


# ---------- rough parameters in the regime of ferroelectric hafnia
barrier = 0.6          # eV per cell
half_path = 0.05       # nm, barrier top to well
n_oxygen = 4
mass_u = 16.0*n_oxygen
temp = 300.0           # K
g0, tau = 40.0, 0.05   # 1/ps, ps
mass = mass_u*sc.atomic_mass
kt = sc.k*temp/sc.e
stiffness = 4*barrier*sc.e/(half_path*1e-9)**2
wb = np.sqrt(stiffness/mass)*1e-12
w0 = np.sqrt(2)*wb
lam = grote_hynes(wb, g0, tau)
kappa = lam/wb
kap_k = kramers(wb, g0)

# curvatures of the double well by finite differences
well = lambda x: barrier*(1 - (x/half_path)**2)**2
step = 1e-4*half_path
for x, target in ((0.0, -wb**2), (half_path, w0**2)):
    curv = (well(x + step) - 2*well(x) + well(x - step))/step**2
    curv *= sc.e/1e-18/mass*1e-24
    assert abs(curv/target - 1) < 1e-5

# bath spectrum reproduces the exponential kernel
for t in (0.02, 0.1):
    val = quad(lambda w: 2/np.pi*g0/(1 + (w*tau)**2), 0, np.inf,
               weight='cos', wvar=t)[0]
    assert abs(val/(g0/tau*np.exp(-t/tau)) - 1) < 1e-5

# Grote-Hynes root against the diagonalized bath
for memory in (0.002, 0.01, tau, 0.2):
    assert abs(bath_unstable_rate(wb, g0, memory)
               / grote_hynes(wb, g0, memory) - 1) < 1e-6
lam_bath = bath_unstable_rate(wb, g0, tau)

# exactly one growing mode, for widely spread parameters
rng = np.random.default_rng(7)
for a, b, c in 10**rng.uniform(-1.5, 1.5, (300, 3)):
    modes = np.linalg.eigvals(extended_matrix(a, b, c))
    assert np.sum(modes.real > 0) == 1
    assert abs(modes.real.max()/grote_hynes(a, b, c) - 1) < 1e-6


# ---------- reactive flux from its definition (units kT/m = 1)
def responses(t):
    prop = expm(extended_matrix(wb, g0, tau)*t)
    return prop[0, 1], prop[0, 0]


def noise_variance(t, n=1500):
    h = t/n
    one = expm(extended_matrix(wb, g0, tau)*h)
    state = np.array([0.0, 1.0, 0.0])
    green = np.zeros(n + 1)
    for i in range(1, n + 1):
        state = one @ state
        green[i] = state[0]
    green *= h
    green[-1] *= 0.5
    idx = np.arange(n + 1)
    kern = g0/tau*np.exp(-np.abs(idx[:, None] - idx)*h/tau)
    return green @ kern @ green


flux_rows = []
for t in (0.01, 0.03, 0.06, 0.3):
    green, chi = responses(t)
    var = noise_variance(t)
    assert abs(var/((chi**2 - 1)/wb**2 - green**2) - 1) < 1e-3
    ratio = green/np.sqrt(var)
    direct = quad(lambda v: v*np.exp(-v*v/2)*ndtr(v*ratio),
                  -10, 10, points=[0], limit=200)[0]
    assert abs(direct - wb*green/np.sqrt(chi**2 - 1)) < 1e-4
    flux_rows.append((t, direct))
assert abs(flux_rows[-1][1] - kappa) < 1e-4

# ---------- short memory: limit and first correction
lam_k = np.linalg.eigvals(np.array([[0, 1], [wb**2, -g0]])).max()
assert abs(lam_k/wb - kap_k) < 1e-10
slope = g0*lam_k**2/(2*lam_k + g0)
tiny = 1e-5
lam_tiny = np.linalg.eigvals(extended_matrix(wb, g0, tiny)).real.max()
assert abs((lam_tiny - lam_k)/tiny/slope - 1) < 5e-3
memories = (0.001, 0.005, 0.02, 0.05, 0.2)
table = [(s, grote_hynes(wb, g0, s)/wb, (lam_k + slope*s)/wb)
         for s in memories]
assert np.all(np.diff([kap_k] + [row[1] for row in table]) > 0)


# ---------- stochastic trajectories started at the barrier top
def trajectory_kappa(quartic, times, n=40000, dt=0.001):
    gen = np.random.default_rng(2024)
    vth2 = sc.k*temp/mass*1e-6              # nm^2/ps^2
    q = np.zeros(n)
    v = np.sqrt(-2*vth2*np.log(1 - gen.random(n)))  # flux weighted
    u = np.sqrt(vth2*g0/tau)*gen.standard_normal(n)
    decay = np.exp(-dt/tau)
    kick = np.sqrt(vth2*g0/tau*(1 - decay**2))
    cubic = 1/half_path**2 if quartic else 0.0
    marks = [round(t/dt) for t in times]
    out = []
    for i in range(1, marks[-1] + 1):
        v += 0.5*dt*(wb**2*q*(1 - cubic*q*q) + u)
        q += 0.5*dt*v
        u = decay*u - g0*(1 - decay)*v + kick*gen.standard_normal(n)
        q += 0.5*dt*v
        v += 0.5*dt*(wb**2*q*(1 - cubic*q*q) + u)
        if i in marks:
            out.append(2*np.mean(q > 0) - 1)
    return out, np.sqrt((1 - out[-1]**2)/n)


(sim_par,), err_par = trajectory_kappa(False, (0.5,))
(sim_q1, sim_q2), err_q = trajectory_kappa(True, (1.0, 1.5))
assert abs(sim_par - kappa) < 4*err_par + 0.001
assert abs(sim_par - kap_k) > 10*err_par   # memory is resolved
assert abs(sim_q1 - sim_q2) < 0.01         # plateau is reached


# ---------- sizes of neglected effects
def quantum_factor(kelvin, friction, n=200000):
    nu = 2*np.pi*sc.k*kelvin/sc.hbar*1e-12*np.arange(1, n + 1)
    drag = nu*friction/(1 + nu*tau)
    return np.exp(np.sum(np.log((w0**2 + nu**2 + drag)
                                / (-wb**2 + nu**2 + drag))))


xw, xb = (sc.hbar*w*1e12/(2*sc.k*temp) for w in (w0, wb))
closed = np.sinh(xw)/xw*xb/np.sin(xb)
assert abs(quantum_factor(temp, 0.0)/closed - 1) < 1e-5
t_cross = sc.hbar*lam*1e12/(2*np.pi*sc.k)
assert t_cross < temp


def rate(kelvin, height, factor):
    return factor*w0*1e12/(2*np.pi)*np.exp(-height*sc.e/(sc.k*kelvin))


charge, volume, eps_r = 2.0, 0.135, 30.0    # e per O, nm^3, relative
field = 1.0                                 # MV/cm
pol = n_oxygen*charge*sc.e*half_path*1e-9/(volume*1e-27)   # C/m^2
work = n_oxygen*charge*half_path*field*0.1  # eV, 1 MV/cm = 0.1 V/nm
depol = volume*1e-27*pol**2/(6*sc.epsilon_0*eps_r)/sc.e    # eV


def changed_barrier(work_ev, depol_ev):
    # start in the left well; x = q/half_path
    energy = np.poly1d([barrier, 0, -2*barrier + depol_ev,
                        2*depol_ev - work_ev,
                        barrier + depol_ev - work_ev])
    roots = energy.deriv().roots
    assert np.max(np.abs(roots.imag)) < 1e-9
    start, top, _ = np.sort(roots.real)
    curv = -energy.deriv(2)(top)
    freq = wb*np.sqrt(curv/(4*barrier))
    return energy(top) - energy(start), freq, \
        grote_hynes(freq, g0, tau)/freq


h_plain, w_plain, _ = changed_barrier(0, 0)
assert abs(h_plain - barrier) < 1e-10 and abs(w_plain - wb) < 1e-8
h_f, w_f, k_f = changed_barrier(work, 0)
h_d, w_d, k_d = changed_barrier(0, depol)
assert h_f < barrier < h_d

print("INPUTS (rough, hafnia regime; friction assumed)")
print(f"barrier {barrier:.2f} eV; half path {half_path:.3f} nm")
print(f"moving mass {mass_u:.0f} u; temperature {temp:.0f} K")
print(f"g0 {g0:.1f} 1/ps; tau {tau:.3f} ps")
print("MAIN RESULT")
print(f"thermal energy kT = {kt:.5f} eV")
print(f"barrier frequency wb = {wb:.3f} rad/ps")
print(f"well frequency w0 = {w0:.3f} rad/ps")
print(f"Grote-Hynes root lam = {lam:.4f} 1/ps")
print(f"same from 400-oscillator bath = {lam_bath:.4f} 1/ps")
print(f"lam*tau = {lam*tau:.3f} (dimensionless)")
print(f"friction at root g0/(1+lam tau) = {g0/(1+lam*tau):.3f} 1/ps")
print(f"kappa Grote-Hynes = {kappa:.4f}")
print(f"Kramers root = {lam_k:.4f} 1/ps")
print(f"kappa Kramers = {kap_k:.4f}")
print(f"ratio Grote-Hynes/Kramers = {kappa/kap_k:.3f}")
print("REACTIVE FLUX kappa(t), by quadrature")
for t, val in flux_rows:
    print(f"t = {t:.2f} ps: kappa(t) = {val:.4f}")
print("MEMORY TABLE: tau (ps), kappa, first-order kappa")
for s, exact, first in table:
    print(f"{s:.3f}  {exact:.4f}  {first:.4f}")
print("TRAJECTORIES (40000 each)")
print(f"parabola: kappa = {sim_par:.4f}, std error {err_par:.4f}")
print(f"quartic, 1.0 ps: kappa = {sim_q1:.4f}")
print(f"quartic, 1.5 ps: kappa = {sim_q2:.4f}, std error {err_q:.4f}")
print("SINGLE-CELL CLASSICAL RATES")
print(f"transition-state rate, 300 K = {rate(temp, barrier, 1):.1f} 1/s")
print(f"with Grote-Hynes = {rate(temp, barrier, kappa):.1f} 1/s")
print(f"with Kramers = {rate(temp, barrier, kap_k):.1f} 1/s")
print(f"Grote-Hynes, 358 K = {rate(358., barrier, kappa):.3e} 1/s")
print("NEGLECTED EFFECTS")
print(f"quantum rate factor, 300 K = {quantum_factor(temp, g0):.4f}")
print(f"quantum rate factor, 358 K = {quantum_factor(358., g0):.4f}")
print(f"tunnelling crossover = {t_cross:.1f} K")
print(f"0.05 eV barrier error: Boltzmann factor {np.exp(0.05/kt):.2f}")
print(f"assumed: {charge:.0f} e per O, {volume:.3f} nm3, eps {eps_r:.0f}")
print(f"polarization = {pol*100:.1f} uC/cm2")
print(f"field {field:.1f} MV/cm: work to top {work:.3f} eV")
print(f"  barrier {h_f:.4f} eV, wb {w_f:.3f} rad/ps, kappa {k_f:.4f}")
print(f"depolarization: at centre {depol:.3f} eV, end {4*depol:.3f} eV")
print(f"  barrier {h_d:.4f} eV, wb {w_d:.3f} rad/ps, kappa {k_d:.4f}")
print(f"  Boltzmann factor, field: {np.exp((barrier-h_f)/kt):.2f}")
print(f"  Boltzmann factor, depol.: {np.exp((barrier-h_d)/kt):.2e}")
print("all assertions hold")
```

Printed output:

```
INPUTS (rough, hafnia regime; friction assumed)
barrier 0.60 eV; half path 0.050 nm
moving mass 64 u; temperature 300 K
g0 40.0 1/ps; tau 0.050 ps
MAIN RESULT
thermal energy kT = 0.02585 eV
barrier frequency wb = 38.043 rad/ps
well frequency w0 = 53.801 rad/ps
Grote-Hynes root lam = 31.0001 1/ps
same from 400-oscillator bath = 31.0001 1/ps
lam*tau = 1.550 (dimensionless)
friction at root g0/(1+lam tau) = 15.686 1/ps
kappa Grote-Hynes = 0.8149
Kramers root = 22.9800 1/ps
kappa Kramers = 0.6041
ratio Grote-Hynes/Kramers = 1.349
REACTIVE FLUX kappa(t), by quadrature
t = 0.01 ps: kappa(t) = 0.9907
t = 0.03 ps: kappa(t) = 0.9373
t = 0.06 ps: kappa(t) = 0.8605
t = 0.30 ps: kappa(t) = 0.8149
MEMORY TABLE: tau (ps), kappa, first-order kappa
0.001  0.6105  0.6105
0.005  0.6355  0.6363
0.020  0.7160  0.7332
0.050  0.8149  0.9270
0.200  0.9374  1.8959
TRAJECTORIES (40000 each)
parabola: kappa = 0.8205, std error 0.0029
quartic, 1.0 ps: kappa = 0.8196
quartic, 1.5 ps: kappa = 0.8196, std error 0.0029
SINGLE-CELL CLASSICAL RATES
transition-state rate, 300 K = 712.9 1/s
with Grote-Hynes = 581.0 1/s
with Kramers = 430.7 1/s
Grote-Hynes, 358 K = 2.495e+04 1/s
NEGLECTED EFFECTS
quantum rate factor, 300 K = 1.1224
quantum rate factor, 358 K = 1.0849
tunnelling crossover = 37.7 K
0.05 eV barrier error: Boltzmann factor 6.92
assumed: 2 e per O, 0.135 nm3, eps 30
polarization = 47.5 uC/cm2
field 1.0 MV/cm: work to top 0.040 eV
  barrier 0.5605 eV, wb 38.027 rad/ps, kappa 0.8147
depolarization: at centre 0.119 eV, end 0.477 eV
  barrier 0.7324 eV, wb 35.346 rad/ps, kappa 0.7916
  Boltzmann factor, field: 4.61
  Boltzmann factor, depol.: 5.97e-03
all assertions hold
```
